# Split-off Auger activation energy for a 0.8 eV gap

**Question**

I am working on carrier losses in a telecom emitter and need the activation energy of the Auger process that ends in the split-off valence band. My parameters are a gap $E_g=0.8$ eV, a spin-orbit splitting $\Delta=0.35$ eV, and conduction, heavy-hole and split-off masses of $0.045$, $0.45$ and $0.15$ free-electron masses.

If all three carriers start at their band edges, the energy $E_g-\Delta$ is left over, but the final hole would then have zero momentum and could not take it up. So the initial carriers must be moving. I tried leaving the electron at rest and letting the two heavy holes share the momentum equally. That gives a possible process, but I can't show that it is the cheapest one. Why should the light electron move at all? And is the resulting energy really what I would read off an Arrhenius plot?

**Answer**

The electron should move a little, in the direction opposite to the holes' band wavevectors. To see this, and to get the minimum, write out both conservation laws and separate the kinetic energy that goes with the total momentum from the rest.

**The process and its conservation laws**

In this process, often labelled CHHS, a conduction electron drops into one heavy-hole vacancy. The energy released lifts an electron from the split-off band into a second heavy-hole vacancy. One electron and two heavy holes disappear, and one split-off hole is left.

I assume a direct gap, isotropic parabolic bands, and no phonon or impurity taking part. Measured from the top of the valence band, the electron energies are

$$E_c=E_g+\frac{\hbar^2k^2}{2m_c},\qquad E_h=-\frac{\hbar^2k^2}{2m_h},\qquad E_s=-\Delta-\frac{\hbar^2k^2}{2m_s}.$$

All wavevectors below are those of the band states, including the states that are vacant. The two electrons start at $\mathbf k_c$ and $\mathbf k_s$ and finish at $\mathbf k_1$ and $\mathbf k_2$, so

$$\mathbf k_c+\mathbf k_s=\mathbf k_1+\mathbf k_2
\quad\Rightarrow\quad
\mathbf k_s=\mathbf k_1+\mathbf k_2-\mathbf k_c .$$

Energy conservation reads

$$E_g+\frac{\hbar^2k_c^2}{2m_c}-\Delta-\frac{\hbar^2k_s^2}{2m_s}
=-\frac{\hbar^2k_1^2}{2m_h}-\frac{\hbar^2k_2^2}{2m_h}.$$

Move the heavy-hole terms to the left and the split-off kinetic term to the right. With $D=E_g-\Delta$ and

$$T=\frac{\hbar^2k_c^2}{2m_c}+\frac{\hbar^2k_1^2}{2m_h}+\frac{\hbar^2k_2^2}{2m_h},$$

this becomes

$$D+T=\frac{\hbar^2k_s^2}{2m_s}.$$

For non-degenerate carriers, the probability of finding the initial triple contains $e^{-T/k_B\Theta}$, where $\Theta$ is the temperature. The activation energy $E_a$ is therefore the smallest $T$ that both conservation laws allow.

**Finding the minimum**

Set $\mathbf p_1=\mathbf k_1$, $\mathbf p_2=\mathbf k_2$ and $\mathbf p_3=-\mathbf k_c$, with masses $m_1=m_2=m_h$ and $m_3=m_c$. The three vectors add up to $\mathbf k_s$. Let $M=2m_h+m_c$ and write

$$\mathbf p_i=\frac{m_i}{M}\mathbf k_s+\mathbf a_i,\qquad \sum_i\mathbf a_i=0.$$

The sum of the $\mathbf a_i$ vanishes because the first terms already add up to $\mathbf k_s$. Substitution gives

$$T=\sum_i\frac{\hbar^2p_i^2}{2m_i}
=\frac{\hbar^2k_s^2}{2M}\sum_i\frac{m_i}{M}
+\frac{\hbar^2}{M}\mathbf k_s\cdot\sum_i\mathbf a_i
+\sum_i\frac{\hbar^2a_i^2}{2m_i}.$$

The first sum over $m_i/M$ is one, and the cross term is zero. Hence

$$T=x+W,\qquad x=\frac{\hbar^2k_s^2}{2M},\qquad W=\sum_i\frac{\hbar^2a_i^2}{2m_i}\ge0 .$$

The split-off kinetic energy is $\hbar^2k_s^2/2m_s=(M/m_s)x$. Energy conservation is now

$$D+x+W=\frac{M}{m_s}x
\quad\Rightarrow\quad
W=rx-D,\qquad r=\frac{M}{m_s}-1 .$$

Take $D>0$ and $r>0$, as in your case. Since $W$ cannot be negative, $x\ge D/r$. Also $T=x+W=(1+r)x-D$ rises with $x$, so the minimum lies at $x=D/r$, where $W=0$ and $T=x$:

$$\boxed{E_a=\frac{D}{r}=\frac{m_s(E_g-\Delta)}{2m_h+m_c-m_s}}$$

At $W=0$ every $\mathbf a_i$ vanishes, which fixes the wavevectors:

$$\mathbf k_1=\mathbf k_2=\frac{m_h}{M}\mathbf k_s,\qquad
\mathbf k_c=-\frac{m_c}{M}\mathbf k_s .$$

This answers your question about the electron. With the electron at rest, $M$ is replaced by $2m_h$, and the cost is $m_sD/(2m_h-m_s)$. Its denominator is smaller, so the cost is higher. For a fixed $\mathbf k_s$, a small opposite $\mathbf k_c$ lowers the holes' energy in proportion to $k_c$, while the electron's own energy grows only as $k_c^2$. Some electron motion therefore pays, but the small mass keeps its share small.

**Your numbers**

The leftover energy is $D=0.800-0.350=0.450$ eV. The masses, in units of the free-electron mass $m_0$, give

$$M=2(0.450)+0.045=0.945,\qquad M-m_s=0.945-0.150=0.795 .$$

Therefore

$$E_a=\frac{0.150\times0.450\ \text{eV}}{0.795}=0.0849\ \text{eV}
=1.36\times10^{-20}\ \text{J}.$$

The energy is divided in proportion to mass, because $\hbar^2k_i^2/2m_i=(m_i/M)x$. Each heavy hole carries about 40.4 meV and the electron 4.0 meV.

The final hole has kinetic energy $D+E_a=0.535$ eV. With $\hbar^2/2m_0=0.0381$ eV nm², its wavevector is

$$k_s=\sqrt{\frac{0.150\times0.5349}{0.0381}}\ \text{nm}^{-1}=1.45\ \text{nm}^{-1}.$$

Each heavy hole has $0.691$ nm⁻¹, and the electron has $0.069$ nm⁻¹ in the opposite direction. The sum $2(0.691)+0.069$ returns $1.45$ nm⁻¹.

As a test that does not use the completed squares, $T$ was minimised numerically over all nine wavevector components, with energy conservation as a constraint. The result was 0.08491 eV, the same as the formula to the digits shown.

**Limits, and the inverse process**

A heavier hole lowers $E_a$: it can supply momentum at less kinetic cost. A heavier split-off band raises it, because the final hole then needs more momentum to absorb a given energy. As $m_s$ approaches $M$ from below, $E_a$ diverges. For $m_s\ge M$ and $D>0$, the relation $W=rx-D$ has no solution with $W\ge0$, so the process is forbidden in this model.

If $E_g<\Delta$, then $D<0$ and the boxed formula must not be used, since it would give a negative energy. Now $x=0$ is allowed, with $W=-D$. Since $T=(M/m_s)x-D$ rises with $x$, the minimum is

$$E_a=\Delta-E_g .$$

The initial carriers must now supply the missing energy, and they can do so with zero total momentum. For $E_g=0.30$ eV with your other parameters, the same numerical minimisation gives 0.050 eV, as this expression requires. The two branches meet at zero when $E_g=\Delta$.

Read backwards, the process is impact ionisation: an energetic split-off hole creates an electron and two heavy holes, and itself disappears from the split-off band. For $D>0$ its kinetic energy $(M/m_s)x$ is smallest at the same point, $x=D/r$. Measured from the valence-band top, the threshold hole energy is

$$\Delta+D+E_a=E_g+E_a=0.885\ \text{eV}.$$

This is the energy a split-off hole must reach for this inverse process, whereas $E_a$ is the thermal cost of preparing the Auger triple. The two should not be interchanged.

**What an Arrhenius plot would give**

At 300 K, $k_B\Theta=25.85$ meV, so $E_a/k_B\Theta=3.28$ and the Boltzmann factor is $0.0375$. The exponent is not very large, so the temperature dependence of the prefactor matters.

Write the recombination rate as $R=Cnp^2$, with $n$ and $p$ the electron and hole densities, and let $\beta=1/k_B\Theta$. The thermal weight factorises into $e^{-\beta x}e^{-\beta W}$. The energy $x$ depends on three wavevector components, whose volume element is proportional to $\sqrt x\,dx$. The energy $W$ is a positive quadratic form in the six remaining components, whose volume element is proportional to $W^2dW$. The normalised distributions are therefore

$$f(x)=\frac{2\beta^{3/2}}{\sqrt\pi}\sqrt x\,e^{-\beta x},\qquad
g(W)=\frac{\beta^3}{2}W^2e^{-\beta W}.$$

The energy mismatch is $D+T-(M/m_s)x=D+W-rx$. For a constant matrix element, $C$ is proportional to the probability density of zero mismatch:

$$P=\int\!\!\int f(x)g(W)\,\delta(D+W-rx)\,dx\,dW
=\frac1r\int_0^\infty g(W)\,f\!\left(\frac{D+W}{r}\right)dW .$$

The factor $1/r$ comes from integrating the delta function over $x$. The exponent of the integrand is

$$-\beta W-\beta\frac{D+W}{r}=-\beta E_a-\beta W\left(1+\frac1r\right).$$

At low temperature $W$ is of order $k_B\Theta\ll D$, so the square root in $f$ can be taken at $x=E_a$. The remaining integral is $\int_0^\infty W^2e^{-\beta W(1+1/r)}dW=2/[\beta(1+1/r)]^3$, and

$$P\simeq\frac{2}{r\sqrt\pi}\,\frac{\beta^{3/2}\sqrt{E_a}}{(1+1/r)^3}\,e^{-\beta E_a}.$$

Thus $C\propto\Theta^{-3/2}e^{-E_a/k_B\Theta}$. If the squared matrix element instead grows as $W^j$ near threshold, the integral gains a factor $\beta^{-j}$, and the power of temperature becomes $j-3/2$. The local Arrhenius slope is then

$$-\frac{d\ln C}{d\beta}\simeq E_a+\left(j-\frac32\right)k_B\Theta .$$

Without the low-temperature approximation, the integral gives these slopes at 300 K, with the gap and masses held fixed:

- $j=0$: 0.048 eV
- $j=1$: 0.074 eV
- $j=2$: 0.100 eV

The simple expression gives $84.9-38.8=46.1$ meV for $j=0$, slightly below the integral. The difference comes from the square root. Since $\sqrt{x/E_a}=\sqrt{1+W/D}\simeq1+W/2D$ and the mean of $W$ is $3k_B\Theta/(1+1/r)$, the slope gains $3(k_B\Theta)^2/[2D(1+1/r)]=1.9$ meV to first order in $k_B\Theta/D$. The actual difference is $47.7-46.1=1.6$ meV; higher orders account for the rest.

So a plot of $\ln C$ against $1/\Theta$ need not return 0.085 eV, even when this model holds. You must know the power of temperature in the prefactor, and how the gap moves with temperature, before extracting $E_a$.

The integral itself was tested by drawing four million thermal triples at 300 K and counting those within 10 meV of zero mismatch. This gave $P=0.353$ eV⁻¹, against $0.356$ eV⁻¹ from the integral.

**How far to trust the number in a device**

Your parameters are roughly those of InGaAs-type emitters near 1550 nm. The arithmetic fixes 0.0849 eV for the model, but several of its assumptions are weak in such a device.

*Nonparabolicity.* The final hole lies deep in its band. Its wavevector is only about 0.14 of $2\pi/a$, for a rough lattice constant $a=0.587$ nm, but that ratio does not decide whether the band is parabolic. What matters is the coupling $Pk$ to the conduction band, compared with the separation $E_g+\Delta=1.15$ eV (here $P$ is the momentum matrix element in units of energy times length). To estimate the effect, I used a model of the conduction, light-hole and split-off bands, with $t=\hbar^2k^2/2m_0$:

$$H=\begin{pmatrix}
E_g+t&\sqrt{2/3}\,Pk&\sqrt{1/3}\,Pk\\
\sqrt{2/3}\,Pk&bt&0\\
\sqrt{1/3}\,Pk&0&-\Delta+bt
\end{pmatrix},\qquad P^2k^2=E_Pt .$$

The number $b$ stands for more distant bands; using the same $b$ for both valence bands is a simplification. Second-order perturbation theory at small $k$ gives the edge masses, in units of $m_0$:

$$\frac1{m_c}=1+\frac{E_P}{3}\left(\frac2{E_g}+\frac1{E_g+\Delta}\right),\qquad
\frac1{m_s}=\frac{E_P}{3(E_g+\Delta)}-b .$$

Your masses then require $E_P=18.89$ eV and $b=-1.19$. At $k=1.45$ nm⁻¹ the coupling is $Pk=\sqrt{18.89\times0.0381}\times1.45\approx1.2$ eV. This is as large as the band separation, so a small-$k$ expansion is not safe.

The electron and heavy holes are kept parabolic, so their least energy at total wavevector $k$ is still $\hbar^2k^2/2M$. The threshold is where the depth of the split-off band below the valence top equals $E_g+\hbar^2k^2/2M$. It moves to $k=1.22$ nm⁻¹, and

$$E_a=\frac{0.0381\times1.2231^2}{0.945}\ \text{eV}=0.060\ \text{eV},$$

which is 29% below the parabolic value. At this wavevector the three-band model puts the split-off state $0.800+0.060=0.860$ eV below the valence top. The parabola puts it at only $0.350+0.0381\times1.2231^2/0.150=0.730$ eV. The final hole can therefore absorb the energy with less momentum. The sign of this shift comes from the light-hole band. Coupling to the conduction band alone, of strength $Pk/\sqrt3$, saturates and would raise $E_a$ to about 0.14 eV. Once $Pk$ is large compared with $\Delta$, the light-hole and split-off states mix, and the lowest band feels nearly the full coupling $Pk$. At 300 K the change multiplies the Boltzmann factor by $e^{(84.9-60.3)/25.85}\approx2.6$, leaving aside any change in the prefactor. This shift is an estimate within the three-band model, which leaves out the coupling of the light-hole and split-off bands through more distant bands. A single $b$ without that coupling corresponds to a heavy-hole mass of $1/1.19=0.84$, not your 0.45. A spherical eight-band model with the same $E_P$ that reproduces all three of your masses gives 0.075 eV, only 12% below the parabolic value. Raising $E_P$ to 25 eV at fixed edge masses gives 0.058 eV. The size of the reduction is therefore not fixed by the edge masses alone.

*Heavy-hole mass.* The real heavy-hole band is anisotropic. Replacing the single mass by rough directional values of 0.35 and 0.70, with everything else fixed, gives 0.113 and 0.052 eV. These are two isotropic cases. Because $E_a$ is a minimum over directions, a warped band whose heaviest direction has mass 0.70 has its threshold at 0.052 eV, with both holes along that direction. The value 0.113 eV would hold only if the mass were 0.35 in every direction.

*Temperature of use.* With a rough gap slope of $-0.35$ meV/K, the gap falls to 0.779 eV at 360 K. For fixed masses and splitting, $E_a$ becomes 0.081 eV. This shift is smaller than the two above, but an Arrhenius plot feels the moving gap more strongly. The slope of $\beta E_a$ with respect to $\beta$ is $E_a-\Theta\,dE_a/d\Theta$. Here $dE_a/d\Theta=(-0.35\ \text{meV/K})/r=-0.066$ meV/K, so at 300 K the exponent alone gives a slope about 20 meV above $E_a$.

*Degeneracy.* At $n=p=2\times10^{18}$ cm⁻³ and 300 K, the electron Fermi level lies $4.8\,k_B\Theta$ inside a parabolic conduction band (about $4.1\,k_B\Theta$ with the conduction band of the three-band model above). The heavy-hole level lies $1.2\,k_B\Theta$ outside its band, in the gap. The electrons are therefore strongly degenerate, and $Cnp^2$ with a density-independent $C$ no longer follows from the Boltzmann argument.

For a limiting estimate, fill the electron states up to the zero-temperature Fermi energy of 0.129 eV and charge only for the holes. An electron of wavevector $q$ opposite to $\mathbf k_s$ leaves $k_s-q$ for the two holes to share, so

$$\frac{\hbar^2k_s^2}{2m_s}=D+\frac{\hbar^2q^2}{2m_c}+\frac{\hbar^2(k_s-q)^2}{4m_h}.$$

The last term is the hole cost. Minimising it over the filled states gives 0.061 eV. The barrier falls because electrons already in the Fermi sea supply momentum at no thermal cost. Their kinetic energy does not help: the final hole must absorb it too, which offsets part of the gain.

These estimates change one assumption at a time, so their shifts should not simply be added. Apart from the case of a uniformly lighter heavy hole, each of them lowers the barrier, to values from about 0.05 to 0.08 eV. Acting together they could take it below that range. The parabolic result is therefore a guide to the scale, and not a three-digit device parameter. In a quantum well, momentum is not conserved along the growth direction in the bulk way, so the threshold must be worked out again from the subbands.

A phonon can also take up momentum. The condition on $\mathbf k_s$ then disappears, and carriers near their band edges can take part without paying $E_a$. That channel needs its own rate calculation. It matters most at low temperature, where the direct process is suppressed by $e^{-E_a/k_B\Theta}$.

For your exercise, then, quote $E_a=0.085$ eV, and state that it is the parabolic, non-degenerate bulk value. The numerical output below gives the intermediate values.

## Values computed for the example and the checks

```
Gap Eg = 0.800 eV; splitting Delta = 0.350 eV
Masses mc, mh, ms = 0.045, 0.450, 0.150 m0
Emission wavelength at the gap = 1550 nm
hbar^2/(2 m0) = 0.03810 eV nm^2
Eg - Delta = 0.450 eV
M = 2mh + mc = 0.945 m0; M - ms = 0.795 m0
r = M/ms - 1 = 5.300 (no unit)
Activation energy, formula = 0.08491 eV
Activation energy, formula = 1.360 x 1e-20 J
Activation energy, nine-component minimum = 0.08491 eV
Lowest cost among random allowed triples = 0.08508 eV
Electron share of Ea = 4.04 meV
Share of each heavy hole = 40.43 meV
Split-off hole kinetic energy = 0.5349 eV
Split-off hole energy from valence top = 0.8849 eV
Split-off wavevector at threshold = 1.4512 1/nm
Each heavy-hole wavevector = 0.6910 1/nm
Electron wavevector, opposite = 0.0691 1/nm
Check case Eg = 0.30 eV: numerical Ea = 0.05000 eV
Temperature = 300 K; kT = 25.85 meV
Ea/kT = 3.284; exp(-Ea/kT) = 0.0375 (no unit)
Mismatch density: sampling 0.3527, integral 0.3560 1/eV
Arrhenius slope at 300 K, j=0: 0.0477 eV
Arrhenius slope at 300 K, j=1: 0.0740 eV
Arrhenius slope at 300 K, j=2: 0.1003 eV
k.p model: Kane energy = 18.89 eV; remote term = -1.190
k.p threshold wavevector = 1.2231 1/nm
k.p activation energy = 0.0603 eV; change = -29.0 %
Rough lattice constant = 0.587 nm
Parabolic threshold ks/(2 pi/a) = 0.136 (no unit)
Ea with mh = 0.35 m0: 0.1134 eV
Ea with mh = 0.70 m0: 0.0521 eV
Rough gap slope = -0.35 meV/K; gap at 360 K = 0.779 eV
Ea with the gap at 360 K = 0.0809 eV
Electron and hole density = 2.0e+18 cm^-3
Fermi level inside conduction band / kT = 4.80 (no unit)
Fermi level inside heavy-hole band / kT = -1.24 (no unit)
Zero-temperature electron Fermi energy = 0.1286 eV
Hole-only barrier with filled electron sphere = 0.0606 eV
```
